# Optimal precursor exposure for the fastest atomic layer deposition

An estimate of the time needed to deposit a film by atomic layer deposition requires a choice of precursor exposure. A long exposure nearly saturates the surface, so fewer cycles are needed, but each cycle takes longer. A short exposure wastes the purges and the co-reactant dose on a poorly covered surface. This notebook finds the exposure that gives the most thickness per unit time, starting from a single exposure and adding the rest of the cycle afterwards.

## 1. A single exposure

Let $\theta$ be the fraction of reactive sites used up by the precursor. I assume that adsorption is irreversible, that the sites are equivalent and independent, and that the precursor pressure $p$ is constant during the exposure. The uptake is then proportional to the number of empty sites:

$$\frac{d\theta}{dt}=k(1-\theta),\qquad \theta(0)=0 .$$

The initial condition assumes that the co-reactant restores every site in each cycle. Separating variables gives $-\ln(1-\theta)=kt$, so $\theta=1-e^{-kt}$. If $G_s$ is the saturated growth per cycle, then

$$G(t)=G_s\left(1-e^{-kt}\right).$$

**Limits.** For $kt\ll1$, $G\approx G_skt$: growth is proportional to exposure. For $kt\gg1$, $G\to G_s$, and further exposure adds almost nothing.

The rate $k$ follows from the gas flux. With number density $n=p/k_BT$ and mean speed $\bar v=\sqrt{8k_BT/\pi m}$, the flux onto a surface is

$$\Phi=\frac{n\bar v}{4}=\frac{p}{k_BT}\sqrt{\frac{k_BT}{2\pi m}}=\frac{p}{\sqrt{2\pi mk_BT}} .$$

Let $s$ be the reaction probability on an empty site and $N_s$ the number of metal atoms retained per area in a saturated cycle. Equating $N_s\,d\theta/dt$ with $s\Phi(1-\theta)$ gives $k=s\Phi/N_s$.

**Numbers.** Take TiN grown from TiCl$_4$ and NH$_3$ at 673 K, with 10 mTorr of TiCl$_4$, $G_s=0.040$ nm and a lattice constant of 0.424 nm. These are rough typical values. The reaction probability $s=1.0\times10^{-3}$ is a chosen effective value, not a measured one. The rocksalt cell holds four Ti atoms, so

$$N_s=\frac{4\times0.040}{0.424^3}\ \mathrm{nm^{-2}}=2.10\times10^{14}\ \mathrm{cm^{-2}} .$$

The flux is $9.83\times10^{17}$ cm$^{-2}$ s$^{-1}$, hence

$$k=\frac{10^{-3}\times9.83\times10^{17}}{2.10\times10^{14}}\ \mathrm{s^{-1}}=4.68\ \mathrm{s^{-1}} .$$

## 2. A cycle without overhead

Suppose first that the exposure were the whole cycle. The mean growth rate would be $R_0=G/t$, with

$$\frac{dR_0}{dt}=\frac{G_s}{t^2}\left[kte^{-kt}-1+e^{-kt}\right]
=-\frac{G_se^{-kt}}{t^2}\left[e^{kt}-1-kt\right].$$

Since $e^{kt}>1+kt$ for $t>0$, this is negative. The rate falls with $t$ from its limit $kG_s$ at $t\to0$. No positive exposure is optimal: without overhead, ever shorter doses are better. With this uptake law, a finite optimum must therefore come from the time spent on other steps.

## 3. A cycle with fixed overhead

Let the purges and the co-reactant dose take a fixed time $P>0$, independent of $t$. The objective is now

$$R(t)=\frac{G(t)}{t+P}=\frac{G_s(1-e^{-kt})}{t+P} .$$

The quotient rule gives

$$R'(t)=\frac{G'(t)(t+P)-G(t)}{(t+P)^2},$$

so a stationary point satisfies

$$G'(t)=\frac{G(t)}{t+P} .$$

The exposure should stop when the growth gained per extra second has fallen to the average over the whole cycle. On a plot of $G$ against $t$, this is where a line drawn from the point $(-P,0)$ touches the curve.

Inserting $G'=kG_se^{-kt}$ and cancelling $G_s$,

$$k(t+P)e^{-kt}=1-e^{-kt}.$$

Multiplication by $e^{kt}$ and transfer of the $-1$ to the other side give

$$\boxed{e^{kt}=1+k(t+P)} .$$

It remains to show that this is a maximum and that there is no other. Define $F(t)=e^{kt}-1-k(t+P)$. Then

$$R'(t)=-\frac{G_se^{-kt}}{(t+P)^2}F(t),$$

so $R'$ and $F$ have opposite signs. At the start $F(0)=-kP<0$, and $F'(t)=k(e^{kt}-1)>0$ for $t>0$. Because the exponential outgrows the linear term, $F$ eventually becomes positive. It therefore crosses zero once. The rate rises before that point and falls after it, so the root is the unique maximum.

**Limit.** As $P\to0$ the condition becomes $e^{kt}=1+kt$, whose non-negative root is $t=0$. This agrees with section 2.

## 4. One parameter instead of two

With $x=kt$ and $q=kP$ the condition becomes

$$e^x-1-x=q .$$

The scaled exposure depends on $k$ and $P$ through their product alone. To solve for $x$, set $u=e^x=1+q+x$. Then $x=u-1-q$, and $u=e^{u-1-q}$. Multiplying by $-e^{-u}$,

$$(-u)e^{-u}=-e^{-1-q} .$$

The Lambert function $W$ is defined by $We^W=z$, so $-u=W(-e^{-1-q})$. Since $u>1$, the value of $W$ lies below $-1$, which selects the branch $W_{-1}$:

$$x=-1-q-W_{-1}\!\left(-e^{-1-q}\right).$$

**Short overhead, $q\ll1$.** Expand the exponential and put $\sigma=\sqrt{2q}$:

$$\frac{x^2}{2}+\frac{x^3}{6}+\frac{x^4}{24}+\dots=\frac{\sigma^2}{2} .$$

Try $x=\sigma+a\sigma^2+b\sigma^3+\dots$. The terms in $\sigma^3$ give $a+\tfrac16=0$. Those in $\sigma^4$ give $\tfrac12(a^2+2b)+\tfrac12a+\tfrac1{24}=0$, so $b=\tfrac1{12}-\tfrac1{24}-\tfrac1{72}=\tfrac1{36}$. Thus

$$x=\sigma-\frac{\sigma^2}{6}+\frac{\sigma^3}{36}+\dots,\qquad t\approx\sqrt{\frac{2P}{k}}$$

to leading order. The optimal exposure vanishes with $P$, but as a square root.

**Long overhead, $q\gg1$.** Write the condition as $x=\ln(1+q+x)$. The first estimate, $\ln(1+q)$, inserted on the right gives

$$x\approx\ln\left[1+q+\ln(1+q)\right].$$

The exposure grows logarithmically with overhead, and the unused fraction of sites, $e^{-x}$, falls roughly as $1/q$.

**Trends.** Differentiating $e^x-x=1+q$ gives $(e^x-1)\,dx=dq$. Since $t=x/k$ and $P=q/k$, at fixed $k$

$$\frac{dt}{dP}=\frac{1}{e^x-1}>0 .$$

At fixed $P$, write

$$t=P\frac{x}{q}=\frac{P}{(e^x-1)/x-1} .$$

The series $(e^x-1)/x=1+x/2+x^2/6+\dots$ has positive coefficients, so it grows with $x$, and $x$ grows with $k$. Faster adsorption therefore shortens the optimal exposure.

## 5. Reading the optimum

At the optimum $1-\theta=e^{-x}=1/[1+k(t+P)]$, so

$$\theta_*=\frac{k(t_*+P)}{1+k(t_*+P)},\qquad R_*=G'(t_*)=kG_se^{-x}.$$

The star marks optimal values. The second result uses the equality of marginal and mean rates.

For the TiN example take $P=3.0$ s, so $q=14.05$. The root is $x=2.887$, for which $e^x=17.94$ and $1+k(t_*+P)=17.94$. A direct numerical maximisation of $R(t)$ for these values of $k$ and $P$ agrees with this $x$ to within $3\times10^{-5}$. The long-overhead formula gives 2.877, about 0.3 % below the root. In physical units,

$$t_*=\frac{2.887}{4.684\ \mathrm{s^{-1}}}=0.616\ \mathrm{s},\qquad \theta_*=\frac{16.94}{17.94}=94.4\ \% ,$$

$$R_*=\frac{0.03777\ \mathrm{nm}}{3.6163\ \mathrm{s}}=0.01044\ \mathrm{nm/s}=0.627\ \mathrm{nm/min}.$$

With $k$ fixed, the optimum is 0.437 s for $P=1$ s and 0.843 s for $P=10$ s. A tenfold longer overhead does not even double the exposure.

**Comparison with a 99 % dose.** Solving $e^{-kt}=0.01$ gives $t=\ln(100)/k=0.983$ s. With $P$ unchanged the rate is 0.597 nm/min, 4.8 % below the maximum. A 10 nm film needs 253 cycles and 1008 s, against 265 cycles and 958 s at the optimum. Fewer cycles do not mean less time.

**Cost of a timing error.** Let $T=t+P$. Differentiating $RT=G$ twice gives $R''T+2R'=G''$. At the optimum $R'=0$, so

$$\frac{R''}{R_*}=\frac{-k^2G_se^{-x}}{T\,kG_se^{-x}}=-\frac{k}{T} .$$

An error $\delta$ in exposure then costs, to second order, the fraction $k\delta^2/(2T)$ of the maximum rate. For $\delta=0.1$ s this is $4.684\times0.01/(2\times3.616)=0.65\ \%$. The actual loss is 0.54 % when the exposure is too long and 0.78 % when it is too short. The asymmetry comes from the third derivative: from $R'''T+3R''=G'''$,

$$\frac{R'''}{R_*}=\frac{k^2+3k/T}{T}>0,$$

which reduces the loss for positive $\delta$ and increases it for negative $\delta$.

**Cost in uniformity.** The maximum of $R$ takes no account of pressure differences across the wafer. At fixed $t$ and $G_s$,

$$\frac{d\ln G}{d\ln k}=\frac{kte^{-kt}}{1-e^{-kt}}=\frac{x}{e^x-1} .$$

This is 0.170 at the optimum and 0.047 at the 99 % dose. Since $k\propto p$, a local pressure 10 % too low makes the film about 1.7 % thinner in the first case and 0.5 % in the second, to first order; evaluating $G$ at $0.9k$ gives 2.0 % and 0.6 %. The 4.8 % of speed given up by the longer dose buys this reduction.

## 6. Slower sites

Now let 15 % of the sites react at $0.1k$, a chosen proportion. The growth per cycle becomes

$$G(t)=G_s\left[0.85(1-e^{-kt})+0.15(1-e^{-0.1kt})\right].$$

The boxed equation no longer applies, but $G'=G/(t+P)$ does. Its numerator form $G'(t+P)-G$ has derivative $G''(t+P)$, which is negative for any curve with $G''<0$, so there is still at most one optimum.

The numerical optimum moves from 0.616 s to 0.660 s, and the maximum rate drops to 0.558 nm/min, 11 % below the single-rate result. Keeping the simple exposure costs 0.11 % of the new maximum. In this case the simple rule gives an exposure about 7 % too short and a maximum rate about 12 % too high; the error in exposure matters little because the maximum is flat.

## 7. Depletion of the gas

A wafer that consumes precursor lowers the pressure above it. Model the reactor as a well-stirred volume $V$ with constant volumetric flow $Q$ and feed density $n_{\rm in}$ while the valve is open. Let $k$ refer to the feed density. For wafer area $A$, the initial uptake speed is $S=s\bar vA/4$, and

$$V\frac{dn}{dt'}=Q(n_{\rm feed}-n)-S(1-\theta)n,\qquad
\frac{d\theta}{dt'}=k\frac{n}{n_{\rm in}}(1-\theta).$$

Here $t'$ is running time, and $n_{\rm feed}$ equals $n_{\rm in}$ during the pulse of length $t$ and zero during the purge. Dividing the uptake term by the coverage equation shows that $S(1-\theta)n=(Sn_{\rm in}/k)\,d\theta/dt'$.

Integrate the gas balance from an empty reactor to a completely purged one. The left side vanishes, leaving

$$0=Qn_{\rm in}t-Q\int n\,dt'-\frac{Sn_{\rm in}}{k}\theta .$$

With $\beta=S/Q$, this gives $k\int(n/n_{\rm in})\,dt'=kt-\beta\theta$. The coverage equation integrates to $-\ln(1-\theta)$ for the same quantity, so

$$kt=-\ln(1-\theta)+\beta\theta .$$

The filling time $V/Q$ has dropped out: exposure lost while the reactor fills is returned by the tail during the purge.

To optimise, use $\theta$ as the variable and minimise $(t+P)/\theta$. The condition is $t+P=\theta\,dt/d\theta$, or

$$kt+kP=\frac{\theta}{1-\theta}+\beta\theta .$$

Subtracting the expression for $kt$ cancels $\beta\theta$:

$$kP=\frac{\theta}{1-\theta}+\ln(1-\theta).$$

With $1-\theta=e^{-x}$ this is again $e^x-1-x=q$. In this model, depletion leaves the optimal coverage unchanged and lengthens the exposure by $\beta\theta_*/k$. Setting $\beta=0$ restores the earlier result.

For a 300 mm wafer, $S=4.84$ L/s. A carrier flow of 1 slm at 2 Torr and 673 K gives $Q=15.6$ L/s, so $\beta=0.310$. The added time is $0.310\times0.944/4.684=0.0625$ s, giving $t_*=0.679$ s and a rate of 0.616 nm/min. Keeping 0.616 s would cost 0.27 % of that rate. With $V=1$ L the residence time is 0.064 s, and a 1 s purge leaves a fraction $1.1\times10^{-7}$ of the feed density, so treating the purge as complete is justified here. The well-stirred assumption is more restrictive. At 2 Torr, gas diffusion across the wafer radius takes of order 2 s, far longer than the residence time, so the model stands for a feed spread evenly over the wafer, as from a showerhead. In a cross-flow reactor depletion appears instead as a coverage gradient along the flow, and for this $\beta$ the added time is about half as large. Integrating the two time-dependent equations for pulses of 0.2, 0.616 and 1.0 s reproduces the coverage formula to within $10^{-5}$.

## 8. Narrow holes

For a hole of diameter $d$ and depth $L$, with $d$ much smaller than the mean free path of the gas, take the Knudsen diffusion coefficient $d\bar v/3$ of a long tube. Balancing diffusion along the hole against reaction on its empty walls gives

$$\frac{\pi d^2}{4}\frac{d\bar v}{3}\frac{d^2n}{dz^2}=\pi d\,\frac{s\bar v}{4}n
\quad\Longrightarrow\quad \frac{d^2n}{dz^2}=\frac{3s}{d^2}n .$$

Neglecting uptake on the bottom face, $dn/dz=0$ at $z=L$. The solution is proportional to $\cosh[\sqrt{3s}(L-z)/d]$, so the initial ratio of bottom to mouth pressure is

$$\frac{n(L)}{n(0)}=\frac{1}{\cosh(\sqrt{3s}\,L/d)} .$$

For $L/d\to0$ it tends to 1, the flat-wafer case. It is 0.867 for a 10:1 hole and 0.373 for a 30:1 hole. As estimates of the bottom pressure relative to that outside the hole, both values are too high, by about 4 % and 7 %. The flow resistance of the mouth, which is left out, accounts for about half of this; the long-tube diffusion approximation and uptake on the bottom face account for the rest. In the deeper hole the bottom starts at little more than a third of the flat-wafer rate, so an exposure optimised for a flat surface does not ensure the same coverage there.

## 9. Beside a real TiN process

Growth of a few hundredths of a nanometre per cycle at several hundred degrees Celsius is representative of TiN from TiCl$_4$ and NH$_3$. The product $sp$ is assumed here, not measured, and $k$ is proportional to it at fixed temperature and $N_s$. The scaling of section 4 shows its effect: reducing $k$ threefold at $P=3$ s gives the same $q$ as the original $k$ at $P=1$ s, so the optimum becomes $3\times0.437=1.31$ s. This shift is far larger than those from the slow sites or depletion considered above. A saturation curve measured on the reactor in question is therefore needed before the formula is used to set a recipe. Real structures also break the flat-wafer assumption; section 8 gives two examples for the chosen $s$. Nucleation delay, incomplete site renewal, unwanted gas-phase growth and film purity lie outside the model; where any of them matters, the fastest exposure need not be the best one. The numerical output below gives the values at higher resolution.

## Computed results

```
temperature: 673 K
TiCl4 partial pressure: 10 mTorr
reaction probability on empty site: 1.0e-03
saturated growth per cycle Gs: 0.040 nm
TiN lattice constant: 0.424 nm
fixed overhead P: 3.0 s
TiCl4 molecular mass: 189.67 u
TiCl4 flux: 9.832e+17 cm^-2 s^-1
Ti retained per saturated cycle: 2.099e+14 cm^-2
saturation rate k: 4.684 s^-1
q = kP: 14.052
optimal x = kt: 2.8870
left side exp(kt): 17.939
right side 1+k(t+P): 17.939
large-q estimate of x: 2.8772
optimal exposure t: 0.6163 s
cycle time at optimum: 3.6163 s
coverage at optimum: 94.43 %
growth per cycle at optimum: 0.03777 nm
maximum growth rate: 0.010444 nm/s = 0.6267 nm/min
dt/dP at optimum: 0.0590
optimal exposure for P = 1 s: 0.4366 s
optimal exposure for P = 10 s: 0.8427 s
timing error considered: 0.1 s
rate loss, quadratic formula: 0.648 %
rate loss, exposure too long: 0.542 %
rate loss, exposure too short: 0.783 %
dlnG/dlnk at optimum: 0.1704
exposure for 99 % coverage: 0.9832 s
growth rate at 99 % coverage: 0.5965 nm/min
rate loss at 99 % coverage: 4.81 %
dlnG/dlnk at 99 % coverage: 0.0465
cycles for 10 nm, optimum: 265
time for 10 nm, optimum: 958 s
cycles for 10 nm, 99 % dose: 253
time for 10 nm, 99 % dose: 1008 s
slow sites: 15 % at 0.10 k
slow sites, optimal exposure: 0.6599 s
slow sites, maximum rate: 0.5582 nm/min
slow sites, rate loss if simple t kept: 0.11 %
wafer diameter: 300 mm
carrier flow: 1.0 slm; pressure: 2.0 Torr
wafer uptake speed: 4.84 L/s
volumetric gas flow: 15.60 L/s
depletion ratio beta: 0.310
reactor volume: 1.0 L; first purge: 1.0 s
gas residence time: 0.0641 s
precursor left after purge, relative to feed: 1.1e-07
depletion, optimal exposure: 0.6789 s
depletion, maximum rate: 0.6160 nm/min
depletion, rate loss if simple t kept: 0.269 %
hole 10:1, initial bottom/mouth pressure: 0.867
hole 30:1, initial bottom/mouth pressure: 0.373
```
